# Interstitial supersaturation during silicon oxidation: first-order and pair surface loss

## 1. The question

A boron layer buried in silicon spreads faster while the wafer surface is being oxidized, even if it lies a micrometre below the oxide. Something must carry the influence of the surface down to the boron. The carrier is the silicon self-interstitial: oxidation pushes some silicon atoms into the crystal, and boron moves with the help of interstitials.

Growing the oxide faster injects interstitials faster. How much does their concentration rise? The answer depends on how the interface removes them. If each is lost independently, the supersaturation is proportional to the growth rate. If they are lost in pairs, it is proportional to the rate only when small, and approaches a square-root law when large.

## 2. Injection and the atom balance

Let \(R\) be the growth rate of the oxide thickness and \(N_{ox}\) the number of SiO\(_2\) units per volume. Each unit contains one silicon atom, so silicon is oxidized at the rate \(N_{ox}R\) per area. Assume that a fixed fraction \(\theta\) of this number enters the crystal as interstitials. The injected flux is

\[
g=\theta N_{ox}R .
\]

Let \(C(x,t)\) be the interstitial concentration at depth \(x\) in the silicon, with \(x=0\) at the interface, and \(C^*\) its equilibrium value. Define

\[
s=\frac{C}{C^*},\qquad \sigma=s-1 .
\]

The supersaturation \(\sigma\) is zero without injection, whereas the ratio \(s\) is then one. The proportionality derived below holds for \(\sigma\), not for \(s\).

The interface stores a negligible number of atoms, so injected atoms are either lost there or diffuse into the silicon:

\[
g=\text{loss}(C)-D\left.\frac{\partial C}{\partial x}\right|_{x=0}.
\]

The minus sign makes the last term positive when \(C\) falls with depth. \(D\) is the interstitial diffusivity. The interface is taken as planar, and \(\theta\), \(C^*\) and the loss coefficients as independent of \(R\).

## 3. Two laws of surface loss

**First order.** Suppose interstitials are captured one at a time at sites that never fill up, such as steps. Capture is then \(k_1C\), where \(k_1\) is a velocity. The sites also emit interstitials, at a rate that does not depend on \(C\). At \(C=C^*\) capture and emission must cancel, so emission is \(k_1C^*\), and

\[
\text{loss}_1=k_1(C-C^*)=k_1C^*\sigma .
\]

**Second order.** Suppose instead that interstitials adsorb at the interface with areal density \(n\), and disappear when two of them meet. If exchange with the adjacent silicon is fast and coverage is low, \(n=\ell C\), where \(\ell\) is an adsorption length. Write the number of pair events per area and time as \(\tfrac12\kappa n^2\). Each event removes two atoms, so the atom loss is \(\kappa n^2\). The reverse process, emission of pairs, is again independent of \(C\) and must balance the loss at equilibrium. Therefore

\[
\text{loss}_2=\kappa(n^2-n^{*2})=K_2(C^2-C^{*2}),\qquad K_2=\kappa\ell^2 .
\]

With \(C=C^*(1+\sigma)\),

\[
\text{loss}_2=K_2C^{*2}\left[(1+\sigma)^2-1\right]=K_2C^{*2}(2\sigma+\sigma^2).
\]

The term \(2\sigma\) comes from equilibrium interstitials as partners: a few extra atoms mostly meet the background population, and their loss is effectively first order. The term \(\sigma^2\) describes extra atoms meeting one another.

The use of \(n^2\) is a mean-field step. On a patch holding \(N\) atoms the number of ordered pairs is \(N(N-1)\), whose average equals \(\langle N\rangle^2\) for Poisson fluctuations, but not in general. This was tested with the stationary master equation of a patch with unit pair coefficient and equilibrium number 40. For injection rates of 800, \(10^4\) and \(4\times10^4\), the mean number agreed with the mean-field value to a relative error of at most \(1.0\times10^{-3}\). With equilibrium number 5, raising the injection from \(10^4\) to \(4\times10^4\) multiplied the mean by 1.997, close to the factor 2 of a square root.

## 4. The drain into the bulk

Suppose the bulk contains sinks that drive \(C\) back to \(C^*\), with capture length \(\lambda\). In the steady state

\[
D\frac{d^2C}{dx^2}=\frac{D}{\lambda^2}(C-C^*).
\]

For a wafer much thicker than \(\lambda\), the growing exponential must be absent, and

\[
\sigma(x)=\sigma(0)e^{-x/\lambda}.
\]

Its slope at the interface is \(-\sigma(0)/\lambda\). The flux into the silicon is therefore

\[
-DC^*\left.\frac{d\sigma}{dx}\right|_0=hC^*\sigma(0),\qquad h=\frac{D}{\lambda}.
\]

The bulk acts as one more first-order loss. It changes the coefficient of the linear law but not its form.

## 5. Solving the balance

From here on \(\sigma\) without an argument is the interface value. With both surface channels and the bulk drain,

\[
g=k_1C^*\sigma+K_2C^{*2}(2\sigma+\sigma^2)+hC^*\sigma .
\]

Collect powers of \(\sigma\):

\[
a\sigma^2+b\sigma=g,\qquad a=K_2C^{*2},\qquad b=2a+(k_1+h)C^* .
\]

The positive root is

\[
\sigma=\frac{-b+\sqrt{b^2+4ag}}{2a}=\frac{2g}{b+\sqrt{b^2+4ag}} .
\]

The second form follows on multiplying numerator and denominator by \(b+\sqrt{b^2+4ag}\), and stays finite for \(a\to0\).

**First-order loss alone.** Set \(a=0\) and \(h=0\). Then \(b=k_1C^*\), and

\[
\boxed{\sigma=\frac{g}{k_1C^*}=\frac{R}{R_1}},\qquad R_1=\frac{k_1C^*}{\theta N_{ox}} .
\]

Within this model the law is linear at every rate.

**Pair loss alone.** Set \(k_1=h=0\), so \(b=2a\). Then

\[
\sigma=\frac{-2a+\sqrt{4a^2+4ag}}{2a}=-1+\sqrt{1+\frac ga},
\]

\[
\boxed{\sigma=\sqrt{1+\frac{R}{R_2}}-1},\qquad R_2=\frac{K_2C^{*2}}{\theta N_{ox}} .
\]

For \(R\ll R_2\), expanding the root gives \(\sigma\approx R/(2R_2)\), which is linear. For \(R\gg R_2\),

\[
\sigma\approx\sqrt{\frac{R}{R_2}}-1+\frac12\sqrt{\frac{R_2}{R}} .
\]

The leading term is the square root. The correction \(-1\) does not vanish at high rate; it only becomes small relative to \(\sigma\).

The balance with sinks was compared with numerical solutions of the diffusion equation, in units where \(D=C^*=1\), with \(\lambda=4\) and \(g=5\). One case had \(k_1=1\), the other \(K_2=0.1\). The relative difference in \(\sigma\) was at most \(2.1\times10^{-6}\). In the first case the drain matters: \(\sigma=5/(1+1/4)=4\), instead of 5 without sinks.

## 6. How high is high?

A measured power law is a slope on a logarithmic plot. From \(g=\sigma(a\sigma+b)\),

\[
\frac{d\ln g}{d\ln\sigma}=1+\frac{a\sigma}{a\sigma+b}=\frac{2a\sigma+b}{a\sigma+b}.
\]

Since \(g\propto R\), the local exponent is the inverse:

\[
m=\frac{d\ln\sigma}{d\ln R}=\frac{\sigma+\beta}{2\sigma+\beta},\qquad \beta=\frac ba=2+\frac{k_1+h}{K_2C^*} .
\]

For pair loss alone \(\beta=2\), and with \(\sigma=s-1\)

\[
m=\frac{s+1}{2s}=\frac12+\frac1{2s}.
\]

The approach to one half is slow. An exponent of 0.55 needs \(s=10\), and therefore \(R/R_2=s^2-1=99\).

When both kinds of loss act, \(\beta\) is larger and the bend moves to higher supersaturation. The response is linear for \(\sigma\ll\beta\) and follows the square root for \(\sigma\gg\beta\). A linear law seen over a limited range thus does not exclude pair loss; it may mean that the rate was too low to reveal it.

## 7. How soon does the balance hold?

Take first-order surface loss, no bulk sinks, and constant injection switched on at \(t=0\). Treat the silicon as infinitely deep, which holds until interstitials reach the back of the wafer. Traps may hold interstitials for part of the time. If free and trapped atoms are in local equilibrium and the traps are far from full, each free atom is accompanied by a fixed number of trapped ones. Let \(M\) be the ratio of all to free interstitials. Then

\[
M\frac{\partial\sigma}{\partial t}=D\frac{\partial^2\sigma}{\partial x^2},\qquad
g=k_1C^*\sigma(0,t)-DC^*\left.\frac{\partial\sigma}{\partial x}\right|_0 .
\]

Take the Laplace transform with variable \(p\). The decaying solution is \(\hat\sigma=\hat\sigma_0e^{-qx}\) with \(q=\sqrt{Mp/D}\). The transform of the constant \(g\) is \(g/p\), so the boundary condition gives

\[
\hat\sigma_0=\frac{g}{pC^*(k_1+\sqrt{MDp})}
=\frac{\sigma_\infty}{p(1+\sqrt{\tau p})},
\]

\[
\sigma_\infty=\frac{g}{k_1C^*},\qquad \tau=\frac{MD}{k_1^2}.
\]

Measure time in units of \(\tau\) and split the fraction:

\[
\frac1{p(1+\sqrt p)}=\frac1p-\frac1{\sqrt p(1+\sqrt p)} .
\]

The first term is the transform of 1. To identify the second, let \(f(t)=e^t\,\mathrm{erfc}\sqrt t\). Differentiation gives \(f'=f-1/\sqrt{\pi t}\), with \(f(0)=1\). Since \(1/\sqrt{\pi t}\) has the transform \(1/\sqrt p\),

\[
p\hat f-1=\hat f-\frac1{\sqrt p}
\quad\Rightarrow\quad
\hat f=\frac{1-1/\sqrt p}{p-1}=\frac1{\sqrt p(\sqrt p+1)} .
\]

This is the required term. Restoring \(\tau\),

\[
\frac{\sigma(0,t)}{\sigma_\infty}=1-e^{t/\tau}\,\mathrm{erfc}\sqrt{t/\tau} .
\]

For \(t\gg\tau\), \(\mathrm{erfc}(y)\approx e^{-y^2}/(y\sqrt\pi)\), and the missing fraction is \(\sqrt{\tau/(\pi t)}\). It decays as a power of time, because in this deep-silicon limit interstitials are taken up to an ever greater depth. A numerical solution with \(D=k_1=C^*=1\), \(M=3\) and \(g=5\) agreed with the formula at \(t=0.3\), 3 and 30 to a relative error of \(3.3\times10^{-5}\).

## 8. From supersaturation to dopant spreading

Let the dopant move only as a mobile complex with an interstitial, in local equilibrium with its surroundings. The number of complexes is proportional to the dopant concentration times \(C\). If \(C\) is nearly uniform from the interface through the dopant layer, the dopant diffusivity is

\[
D_B=D_B^*\,s=D_B^*(1+\sigma),
\]

where \(D_B^*\) is the value without oxidation.

For a buried marker with normalized profile \(c(z,t)\), far from the surface, \(\partial_tc=D_B\,\partial_z^2c\). The mean depth stays fixed. Multiplying by the squared distance from the mean and integrating by parts twice shows that the variance grows at the rate \(2D_B\). The added variance is

\[
w^2=2D_B^*\left(t+\int_0^t\sigma\,dt'\right).
\]

With first-order loss, and oxide grown by \(\Delta x_{ox}\),

\[
\int\sigma\,dt=\frac1{R_1}\int R\,dt=\frac{\Delta x_{ox}}{R_1}.
\]

The extra variance is set by the oxide grown, however quickly it grew, provided the quasi-steady balance holds. With pair loss, use \(dt=dx_{ox}/R\) and \(\sqrt{1+r}-1=r/(1+\sqrt{1+r})\), where \(r=R/R_2\):

\[
\int\sigma\,dt=\frac1{R_2}\int\frac{dx_{ox}}{1+\sqrt{1+R/R_2}} .
\]

The integrand falls as \(R\) rises. For a given oxide thickness, faster growth now produces less extra spreading, because crowded interstitials remove one another more efficiently.

## 9. Example: silicon at 1000 °C

**Parameters.** These are rough values, chosen for illustration: \(N_{ox}=2.2\times10^{22}\) cm\(^{-3}\), \(\theta=10^{-3}\), \(C^*=10^{11}\) cm\(^{-3}\), \(D=5\times10^{-6}\) cm\(^2\)/s and \(k_1=0.05\) cm/s. The oxide follows the linear-parabolic law

\[
R=\frac{dx_{ox}}{dt}=\frac{B}{A+2x_{ox}},
\]

with \(B=11700\) nm\(^2\)/h and \(A=165\) nm for dry oxygen, and \(B=287000\) nm\(^2\)/h and \(A=226\) nm for steam.

**Matching the two laws.** At 50 nm of dry oxide, \(R=11700/(165+100)=44.15\) nm/h, or \(1.226\times10^{-9}\) cm/s. The injected flux is

\[
g=10^{-3}\times2.2\times10^{22}\times1.226\times10^{-9}
=2.70\times10^{10}\ \text{cm}^{-2}\text{s}^{-1}.
\]

First-order loss gives \(\sigma=2.70\times10^{10}/(0.05\times10^{11})=5.40\), so \(R_1=44.15/5.396=8.18\) nm/h. Choose \(K_2\) so that pair loss gives the same \(\sigma\) here. With \(s=6.396\), \(s^2-1=39.9\), hence \(R_2=44.15/39.9=1.11\) nm/h and \(K_2=6.76\times10^{-14}\) cm\(^4\)/s.

**Changing the rate.** All surface parameters are held fixed; the last row is steam at 50 nm of oxide.

| \(R\) (nm/h) | \(\sigma\), first order | \(\sigma\), pairs | \(m\), pairs |
|---:|---:|---:|---:|
| 4.42 | 0.54 | 1.23 | 0.72 |
| 44.15 | 5.40 | 5.40 | 0.58 |
| 442 | 54.0 | 19.0 | 0.52 |
| 880 | 108 | 27.2 | 0.52 |

Below the matching rate pair loss gives the larger supersaturation, above it the smaller. In the steam row the pure square root \(\sqrt{R/R_2}\) is 28.2, and the difference from 27.2 is the correction \(-1\) of section 5.

**Spreading of a boron marker.** Put the marker 1500 nm deep and take \(D_B^*=1.5\times10^{-14}\) cm\(^2\)/s, which is 5400 nm\(^2\)/h. Integrating the growth law from 20 nm gives

\[
x_{ox}^2+Ax_{ox}=20^2+20A+Bt
\]

with lengths in nm. After one hour of dry growth the right side is 15400 nm\(^2\), and \(x_{ox}=66.5\) nm. Real dry oxide grows faster than this law below about 30 nm, which would add roughly 1 nm. First-order loss then gives \(\int\sigma\,dt=46.5/8.18=5.69\) h and

\[
w=\sqrt{2\times5400\times(1+5.69)}\approx269\ \text{nm},
\]

against 104 nm for one hour without oxidation. Pair loss gives 266 nm. The dry run cannot tell the laws apart, since they were matched within its range of rates.

Steam grows the same oxide in 182 s. First-order loss leaves \(\int\sigma\,dt\) at 5.69 h, and \(w\) is 249 nm; it is a little smaller because the ordinary diffusion time is shorter. Pair loss reduces the integral to 1.41 h and \(w\) to 126 nm. Growing one oxide thickness at two very different speeds therefore separates the laws, on condition that \(\theta\) and the loss coefficients are the same in both ambients, and that the supersaturation at the marker builds up in a time short compared with the steam run. Very strong trapping would break the second condition and reduce the steam spreading under first-order loss too.

## 10. What pair loss asks of the interface

Is the matched \(K_2\) plausible? As a rough estimate, let the encounter coefficient \(\kappa\) equal the bulk value of \(D\). Then

\[
\ell=\sqrt{K_2/\kappa}=1.16\ \mu\text{m},
\]

and at the matching point \(n=\ell C=7.4\times10^7\) cm\(^{-2}\), a fraction \(5.5\times10^{-8}\) of the surface sites. With this choice of \(\kappa\), the assumption of low coverage is safe.

An interface layer of thickness 0.3 nm that did not attract interstitials would have \(\ell=0.3\) nm. With a binding energy \(E_b\), \(\ell=0.3\ \text{nm}\times e^{E_b/k_BT}\). At \(k_BT=0.110\) eV the required \(\ell\) needs \(E_b\approx0.91\) eV. On this estimate, pair loss of the matched strength needs an interface that binds interstitials while leaving them as mobile as in the bulk. With no binding and the same \(\kappa\), \(K_2\) would be smaller by the square of about 3900, and pair loss would be negligible here.

## 11. The model beside a real wafer

The dry supersaturation of about 5 follows from the chosen parameters and is not a test of the model. The first-order value of 108 in steam belongs to a growth rate about 20 times the matching rate and should be read as an extrapolation. \(C^*\), \(D\) and \(k_1\) are poorly known separately; the first-order result depends on the combination \(\theta/(k_1C^*)\), and an error in it passes to \(\sigma\) in full. The assumption most open to doubt is that this combination stays fixed when the ambient or the growth rate changes. If \(k_1\) itself rose as \(\sqrt R\), first-order loss would also give \(\sigma\propto\sqrt R\). A square-root law alone therefore does not prove pair loss.

The other neglected effects can be sized for this example:

- A capture length of 100 µm gives a bulk drain of 1.0% of \(k_1\), and \(\sigma\) at the marker is 1.5% below its interface value. The relative drain is \(DC^*/(\lambda k_1C^*)\). Unlike its two factors, the product \(DC^*\) is measured, and self-diffusion data put it several times above the \(5\times10^5\) cm\(^{-1}\)s\(^{-1}\) chosen here; at fixed \(k_1C^*\) the drain rises in proportion, to several percent.
- With strong trapping, \(M=1000\), \(\tau=2.0\) s. For constant injection and first-order loss, \(\sigma\) at the interface is still 1.3% short of its steady value after an hour, and 5.9% short at the end of the steam run. At the marker the shortfall is larger, since interstitials need time to reach it, and its average over a run is larger than its final value. For the steam run this average is about 26%, which would lower the first-order \(w\) from 249 nm to roughly 215 nm, still well above the pair-loss value, which the same trapping lowers to about 115 nm. These figures need traps far from full: in first-order steam the trapped density would reach about \(10^{16}\) cm\(^{-3}\), so the trap density must be near \(10^{17}\) cm\(^{-3}\) or more. Fewer traps would fill, and the delay would be smaller.
- If 95% of boron diffusion uses interstitials and vacancies do not exceed equilibrium, the true enhancement lies below \(s\) by at most 5% of \(s\).
- At \(10^{18}\) cm\(^{-3}\) of boron, with an intrinsic carrier density of roughly \(10^{19}\) cm\(^{-3}\), the hole density is 5% above intrinsic. Boron diffusivity would rise by the same 5% if proportional to it, and the built-in field adds about 5% more at the peak. Averaged over a Gaussian marker with this peak, the two raise the growth rate of the variance by about 4%.
- Oxidation consumes 20.5 nm of silicon in the dry run, small beside the marker depth.
- A furnace 10 K too hot raises \(C^*\) by about 26% for a formation energy of 3.2 eV. At fixed \(g\) and \(k_1\), this lowers the first-order \(\sigma\) by about 20%. The spreading does not fall with it: \(D_B^*\) rises by about 28% for an activation energy near 3.5 eV, so \(D_B^*(1+\sigma)\) rises by about 6% at fixed \(g\), and by more because the oxide also grows faster.

All of these are rough estimates for the parameters chosen in section 9.

## Numbers as computed

```
Test: transient formula, largest rel. error 3.3e-05
Test: steady balance with sinks, rel. error 2.1e-06
Test: pair master equation vs mean field, error 1.0e-03
Test: count ratio for 4x injection, pair loss 1.9969
Temperature 1273.15 K, kT 0.1097 eV
SiO2 units 2.2e+22 cm^-3, Si atoms 5.0e+22 cm^-3
Injected fraction theta 1.0e-03
C* 1.0e+11 cm^-3, D 5.0e-06 cm^2/s, k1 0.05 cm/s
Dry growth: B 11700 nm^2/h, A 165 nm
Steam growth: B 287000 nm^2/h, A 226 nm
Dry rate at 50 nm oxide: 44.15 nm/h
Injected flux there 2.698e+10 cm^-2 s^-1
Supersaturation sigma there 5.396
Matched K2 6.760e-14 cm^4/s
R1 8.182 nm/h, R2 1.106 nm/h
Rate nm/h | sigma first | sigma pair | sqrt(R/R2) | pair exponent
    4.42 |    0.540 |   1.234 |   1.998 | 0.724
   44.15 |    5.396 |   5.396 |   6.318 | 0.578
  441.51 |   53.962 |  19.003 |  19.978 | 0.525
  880.37 |  107.601 |  27.228 |  28.211 | 0.518
Oxide from 20 to 66.52 nm in dry 1 h
Steam time for the same oxide 182.4 s
Boron diffusivity without oxidation 1.5e-14 cm^2/s
Marker depth 1500 nm, width 30 nm
Added spread, 1 h without oxidation 103.9 nm
dry: integral of sigma, first 5.685 h, pair 5.552 h
dry: added spread, first 268.7 nm, pair 266.0 nm
steam: integral of sigma, first 5.685 h, pair 1.408 h
steam: added spread, first 248.9 nm, pair 125.5 nm
Marker on grid: final width 270.4 nm, formula 270.4 nm
Pair loss needs adsorption length 1.16 um
Adsorbed density 7.44e+07 cm^-2, coverage 5.5e-08
Binding energy for a 0.3 nm layer 0.91 eV
Neglected: bulk drain / k1 1.00% (capture length 100 um)
Neglected: relaxation time 2.00 s (storage 1000)
Neglected: deficit after dry run 1.33%, steam run 5.88%
Neglected: drop of sigma at marker 1.49%
Neglected: interface speed / k1 1.1e-08
Neglected: silicon consumed 20.5 nm
Neglected: vacancy share, at most 5% of enhancement
Neglected: p/n_i at boron 1e+18 cm^-3, n_i 1e+19 cm^-3: 1.051
Neglected: C* change for +10 K 25.5% (formation energy 3.2 eV)
```
